Dear colleague,

Let me derive how the Thomas--Fermi atom behaves at its nucleus, and how much of the kinetic energy of a platinum atom the model places inside $r<a_0/Z$.

\textbf{Premises and conventions.} I use Hartree atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$, so that lengths are in $a_0$ and energies in $E_h$. The atom is neutral, spherical, nonrelativistic and at zero temperature, with a point nucleus of charge $Z$. Let $\Phi(r)$ be the total electrostatic potential; an electron has potential energy $-\Phi$. Exchange and correlation are left out. There are three premises.

First, the electrons at each point form a uniform, spin-unpolarised Fermi gas with local Fermi wave number $k_F$, so that
\begin{equation}
n=\frac{k_F^3}{3\pi^2},\qquad \frac{k_F^2}{2}=\mu+\Phi(r). \label{gas}
\end{equation}
Second, Poisson's equation holds for $r>0$, with $r\Phi\to Z$ at the nucleus:
\begin{equation}
\frac1r\frac{d^2(r\Phi)}{dr^2}=4\pi n. \label{poisson}
\end{equation}
Third, the neutral atom extends to infinity, where $n$, $\Phi$ and $r\Phi$ vanish. Equation \eqref{gas} at infinity then gives $\mu=0$.

\textbf{The scaled equation.} Write $\Phi=Z\chi/r$. From \eqref{gas},
\begin{equation}
k_F=\left(\frac{2Z\chi}{r}\right)^{1/2},\qquad n=\frac{1}{3\pi^2}\left(\frac{2Z\chi}{r}\right)^{3/2}. \label{density}
\end{equation}
Put this into \eqref{poisson} and set $r=bx$:
\begin{equation}
\frac{Z}{b^2}\frac{d^2\chi}{dx^2}=\frac{4}{3\pi}(2Z)^{3/2}\,b^{-1/2}\,\frac{\chi^{3/2}}{x^{1/2}} .
\end{equation}
The constants cancel if $b^{3/2}=(3\pi/4)\,2^{-3/2}Z^{-1/2}$, that is,
\begin{equation}
b=\frac12\left(\frac{3\pi}{4}\right)^{2/3}Z^{-1/3}. \label{b}
\end{equation}
What remains contains no $Z$. With primes for $d/dx$,
\begin{equation}
\chi''=\frac{\chi^{3/2}}{x^{1/2}},\qquad \chi(0)=1,\qquad \chi(\infty)=0. \label{tf}
\end{equation}

\textbf{The expansion at the nucleus.} Near $x=0$ the function $\chi$ is close to 1, so $\chi''$ grows as $x^{-1/2}$. This is integrable, and the slope at the origin is therefore finite. Call it $\chi'(0)=-B$. Integrating \eqref{tf} twice gives
\begin{equation}
\chi(x)=1-Bx+\int_0^x (x-s)\,\frac{\chi(s)^{3/2}}{s^{1/2}}\,ds. \label{volterra}
\end{equation}
A power under the integral gives
\begin{equation}
\int_0^x (x-s)s^p\,ds=\frac{x^{p+2}}{(p+1)(p+2)},\qquad p>-1. \label{power}
\end{equation}
Insert $\chi=1+O(x)$ on the right of \eqref{volterra}. The term with $p=-1/2$ yields $\chi=1-Bx+\frac43x^{3/2}+O(x^{5/2})$. Raise this to the power $3/2$:
\begin{equation}
\chi^{3/2}=1-\frac32Bx+2x^{3/2}+\frac38B^2x^2+O(x^{5/2}).
\end{equation}
Divide by $x^{1/2}$ and apply \eqref{power} with $p=-1/2,\,1/2,\,1,\,3/2$. The result is Baker's expansion,
\begin{equation}
\chi=1-Bx+\frac43x^{3/2}-\frac25Bx^{5/2}+\frac13x^3+\frac{3}{70}B^2x^{7/2}+O(x^4). \label{baker}
\end{equation}
The local equation leaves $B$ free; the condition at infinity fixes it.

\textbf{Density and potential at the nucleus.} From \eqref{density} and \eqref{baker},
\begin{equation}
n=\frac{1}{3\pi^2}\left(\frac{2Z}{r}\right)^{3/2}\left[1-\frac{3B}{2}\frac rb+2\left(\frac rb\right)^{3/2}+\dots\right]. \label{nnear}
\end{equation}
The density diverges as $r^{-3/2}$, with a coefficient that does not depend on $B$. The divergence is integrable, since $r^2n$ vanishes as $r^{1/2}$.

The potential is $\Phi=Z/r-ZB/b+O(r^{1/2})$. Taking away the nuclear part $Z/r$ leaves the potential of the electrons at the nucleus,
\begin{equation}
\Phi_{\rm el}(0)=-\frac{ZB}{b}. \label{phiel}
\end{equation}
Coulomb's law confirms it. By \eqref{poisson}, $4\pi rn=Z\chi''/b^2$, and so
\begin{equation}
\Phi_{\rm el}(0)=-\int_0^\infty 4\pi r\,n\,dr=-\frac Zb\int_0^\infty\chi''\,dx=-\frac{ZB}{b},
\end{equation}
because $\chi'$ vanishes at infinity.

\textbf{The value of $B$.} By Sommerfeld's asymptotic theorem the solution of \eqref{tf} approaches $144/x^3$. Majorana's variables turn this end point into a finite point of the plane:
\begin{equation}
t=\left(\frac{x^3\chi}{144}\right)^{1/6},\qquad u=-\left(\frac{16}{3}\right)^{1/3}\frac{\chi'}{\chi^{4/3}}.
\end{equation}
They give $x\chi'/\chi=-3t^2u$ and $x\chi''/\chi'=-4t/u$. Logarithmic differentiation then yields
\begin{equation}
x\frac{dt}{dx}=\frac t2(1-t^2u),\qquad x\frac{du}{dx}=4t(tu^2-1),
\end{equation}
and, wherever $t^2u\neq1$,
\begin{equation}
(1-t^2u)\frac{du}{dt}=8(tu^2-1). \label{maj}
\end{equation}
The nucleus is $t=0$, where $u=(16/3)^{1/3}B$. Infinity is $t=1$, $u=1$.

The direction of arrival at infinity follows from a small deviation, $\chi=144x^{-3}(1-\delta)$ with $\delta\propto x^{-\lambda}$. Linearising \eqref{tf} gives $(3+\lambda)(4+\lambda)=18$, whose positive root is $\lambda=(\sqrt{73}-7)/2$. To first order $1-t=\delta/6$ and $u-1=(1-\lambda)\delta/3$, so
\begin{equation}
\frac{u-1}{1-t}\to 2(1-\lambda)=9-\sqrt{73}.
\end{equation}
The point $(1,1)$ is a saddle of the flow with velocities $1-t^2u$ and $8(tu^2-1)$: the determinant of its linearisation is $-24$. The analytic invariant-manifold theorem makes $u$ analytic in $t$ there.

To reach $t=0$, I expand in a variable $w$ defined by
\begin{equation}
t=\frac{T}{(1+w)^2},\qquad T=\left(1-\frac{5w}{2}\right)\left(1-\frac{2w}{5}\right),
\end{equation}
so that $w=0$ is infinity and $w=2/5$ is the nucleus. Equation \eqref{maj} becomes
\begin{equation}
(1+w)\left[(1+w)^4-T^2u\right]\frac{du}{dw}+\frac{196}{5}(1-w)\left[Tu^2-(1+w)^2\right]=0. \label{weq}
\end{equation}
Set $u=1+\sum_{m\ge1} b_mw^m$. Since $1-t=\frac{49}{10}w+O(w^2)$, the first coefficient is $b_1=\frac{49}{10}(9-\sqrt{73})$. For $m\ge2$ the coefficient $b_m$ enters the order $w^m$ of \eqref{weq} linearly, with the positive factor $\frac{392}{5}-b_1+m(\frac{49}{5}-b_1)$. Each order thus fixes one new coefficient, and
\begin{equation}
B=\left(\frac{3}{16}\right)^{1/3}u\Big|_{w=2/5}.
\end{equation}
Stopping at $w^{12}$ gives $B=$ 1.5880, and stopping at $w^{14}$ gives $B=$ 1.5880. I use the latter value below.

\textbf{Kinetic energy inside a sphere.} A uniform Fermi gas has mean kinetic energy $\frac35\,k_F^2/2$ per electron, hence the energy density $k_F^5/(10\pi^2)$. Integrate over a sphere of radius $bX$ and use \eqref{density}:
\begin{equation}
K(X)=\frac{2}{5\pi}(2Z)^{5/2}b^{1/2}J(X),\qquad J(X)=\int_0^X\frac{\chi^{5/2}}{x^{1/2}}\,dx .
\end{equation}
With \eqref{b} the prefactor simplifies:
\begin{equation}
K(X)=\frac35\frac{Z^2}{b}\,J(X). \label{K}
\end{equation}
The integral has a closed form in terms of $\chi$ and $\chi'$. Differentiate the bracketed expression below, replace $x^{1/2}\chi^{3/2}$ by $x\chi''$, and the terms in $x\chi'\chi''$ cancel:
\begin{equation}
\frac{d}{dx}\left[\frac57\left(\chi\chi'-x\chi'^2\right)+\frac47x^{1/2}\chi^{5/2}\right]=\frac{\chi^{5/2}}{x^{1/2}}. \label{ident}
\end{equation}
At $x=0$ the bracket equals $-5B/7$; at infinity it vanishes. Therefore
\begin{equation}
J(\infty)=\frac57B,\qquad K(\infty)=\frac37\frac{Z^2B}{b}. \label{total}
\end{equation}

These integrals also supply an independent check on $B$. Consider
\begin{equation}
F[\varphi]=\int_0^\infty\left(\frac12\varphi'^2+\frac25\frac{\varphi^{5/2}}{x^{1/2}}\right)dx
\end{equation}
for nonnegative $\varphi$ with $\varphi(0)=1$ and $\varphi(\infty)=0$. It is convex, and \eqref{tf} is its stationarity condition, so $\chi$ gives the minimum. Integration by parts gives $\int_0^\infty\chi'^2dx=B-J(\infty)=2B/7$, and the minimum is $F[\chi]=3B/7$. Take the trial function $\varphi=(1+y)e^{-y}$ with $y=\eta x^{1/2}$. Then
\begin{equation}
F=\frac{\eta^2}{16}+\frac{4I}{5\eta},\qquad I=\int_0^\infty\left[(1+y)e^{-y}\right]^{5/2}dy.
\end{equation}
The minimum lies at $\eta^3=32I/5$, where $F=3\eta^2/16$. Hence
\begin{equation}
B\le\frac{7}{16}\left(\frac{32I}{5}\right)^{2/3}.
\end{equation}
The right side is 1.5890, and the value of $B$ found above lies below it.

\textbf{The fraction.} Divide \eqref{K} by its total \eqref{total}. The fraction of kinetic energy from $r<bX$ is $f(X)=7J(X)/(5B)$. For small $X$, \eqref{baker} gives
\begin{equation}
\chi^{5/2}=1-\frac52Bx+\frac{10}{3}x^{3/2}+\frac{15}{8}B^2x^2-6Bx^{5/2}+O(x^3),
\end{equation}
and integration term by term gives
\begin{equation}
f(X)=\frac{7}{5B}\left[2X^{1/2}-\frac53BX^{3/2}+\frac53X^2+\frac34B^2X^{5/2}-2BX^3+O(X^{7/2})\right]. \label{fraction}
\end{equation}
The radius $r=1/Z$, or $a_0/Z$ in ordinary units, corresponds to
\begin{equation}
X=\frac{1}{Zb}=2\left(\frac{4}{3\pi}\right)^{2/3}Z^{-2/3}. \label{X}
\end{equation}
The leading term of $f$ therefore falls as $Z^{-1/3}$. The energy inside the sphere grows as $Z^2$ to leading order, while the total grows as $Z^{7/3}$.

\textbf{Why $a_0/Z$ is the radius to watch.} The local gas in \eqref{gas} presupposes that $1/k_F$ changes little over a distance $1/k_F$. Near the nucleus $k_F=(2Z/r)^{1/2}$, and the condition reads
\begin{equation}
\left|\frac{d}{dr}\frac1{k_F}\right|=\frac{1}{2(2Zr)^{1/2}}\ll1 .
\end{equation}
The left side depends on $Zr$ alone. It is $1/(2\sqrt2)$ at $r=1/Z$ and reaches 1 at $r=1/(8Z)$. The premise is thus lost on the scale $a_0/Z$.

The electron count says the same. The solution is convex and decreases to zero, so $\chi\le1$, and the leading density in \eqref{nnear} is an upper bound. The number of electrons inside $r=1/Z$ is at most
\begin{equation}
\int_0^{1/Z}4\pi r^2\,\frac{1}{3\pi^2}\left(\frac{2Z}{r}\right)^{3/2}dr=\frac{16\sqrt2}{9\pi},
\end{equation}
which is 0.800, less than one electron for every $Z$.

A comparison with wave mechanics shows what goes wrong with the density. Let independent electrons fill the bound states of the bare potential energy $-Z/r$. Only $s$ states have density at the nucleus, $Z^3/(\pi\nu^3)$ per electron for principal quantum number $\nu$. With two electrons in each, the density at the nucleus is at most
\begin{equation}
2\sum_{\nu=1}^{\infty}\frac{Z^3}{\pi\nu^3}=\frac{2\zeta(3)}{\pi}Z^3,
\end{equation}
which is finite. The leading Thomas--Fermi density equals this bound at $Zr=2/[6\pi\zeta(3)]^{2/3}$, or $r=$ 0.250 $a_0/Z$, and exceeds it at every smaller radius. The $r^{-3/2}$ divergence belongs to the local-gas premise; a Coulomb nucleus does not require it.

\textbf{Platinum.} Take a free neutral platinum atom, $Z=$ 78, under the premises above. The radius $a_0/Z$ is 0.678 pm, and \eqref{X} gives $X=$ 0.0619. The total kinetic energy from \eqref{total} is 544 keV. The leading term of \eqref{fraction} alone would give a fraction of 0.439; with all the terms written there,
\begin{equation}
f=0.409.
\end{equation}
The model thus draws 40.9 per cent of the atom's kinetic energy, or 223 keV, from a sphere that holds less than one electron and contains the region $r\le a_0/(8Z)$, where the local-gas condition is violated.